# Why a thin gas gap has a flow minimum: two routes to the Knudsen minimum

## The problem and its conventions

Gas fills the gap of width $H$ between a flat wafer and a flat chuck. A weak pressure gradient $dp/dz<0$ drives it along $z$. The temperature $T$ is uniform, and the coordinate across the gap is measured from the midplane. Let

$$v_0=\sqrt{2k_BT/m},\qquad \delta=\frac{pH}{\mu v_0},\qquad G=\frac{\dot m' v_0}{H^2|dp/dz|},$$

where $m$ is the molecular mass, $p$ the local pressure, $\mu$ the viscosity and $\dot m'$ the mass flow per unit width. Large $\delta$ means frequent collisions.

The gas obeys the BGK model: collisions occur at rate $1/\tau$, each one redraws the velocity from the local Maxwellian, and $\mu=p\tau$. Hence $\delta=H/(v_0\tau)$. Both walls re-emit molecules diffusely, with zero mean tangential velocity. Lengths across the gap are in units of $v_0\tau$ and velocities in units of $v_0$, so $-\delta/2<y<\delta/2$.

The result to be derived is

$$G\simeq-\frac{\ln\delta}{\sqrt\pi}\quad(\delta\to0),\qquad G=\frac{\delta}{6}+s+\frac{2s^2-1}{\delta}+O(\delta^{-2})\quad(\delta\to\infty),$$

with a constant $s$ = 1.016.

**Predict.** What do these two limits imply for a continuous $G(\delta)$?

Both ends rise without bound, so $G$ has a minimum at some finite $\delta$.

## Route 1: the integral equation

### Building the equation

Let $\rho$ be the density and $a=-(1/\rho)\,dp/dz$ the driving force per unit mass. Write the distribution as

$$f=f_0\left[1+\frac{2a\tau}{v_0}\,c_z\Psi(y,c)\right],$$

where $f_0$ is the Maxwellian at local pressure, $c$ the velocity component normal to the walls and $c_z$ the one along the flow. To first order in $a$, the BGK equation becomes

$$c\,\frac{\partial\Psi}{\partial y}+\Psi=q+1,\qquad q(y)=\frac1{\sqrt\pi}\int_{-\infty}^{\infty}\Psi e^{-c^2}dc,$$

and the flow velocity is $u=a\tau q$. Molecules leaving a wall have $\Psi=0$.

**Predict.** What happens if you integrate along each straight flight and then average over $c$?

The distribution disappears, and $g=q+1$ obeys

$$g(y)=1+\int_{-\delta/2}^{\delta/2}k(y-t)\,g(t)\,dt,\qquad k(x)=\frac{T_{-1}(|x|)}{\sqrt\pi},$$

with the Abramowitz functions $T_n(x)=\int_0^\infty c^n e^{-c^2-x/c}dc$. Write this as $(I-K)g=1$. Since $\dot m'=\rho\int u$ over the gap,

$$G=\frac1{\delta^2}\int_{-\delta/2}^{\delta/2}(g-1)\,dy .$$

### The thin-gap end

Integrate $T_{-1}$ by parts, using $dc/c=d\ln c$, and put $v=x/c$ in the term that carries $x$:

$$T_{-1}(x)=\int_0^\infty 2c\ln c\;e^{-c^2-x/c}dc-\int_0^\infty(\ln x-\ln v)\,e^{-v-x^2/v^2}dv .$$

As $x\to0$ this tends to $-\ln x-\tfrac32\gamma_E$, where $\gamma_E$ is Euler's constant.

The row integral $\int k(y-t)\,dt$ is therefore $O(\delta\ln(1/\delta))$. Each further application of $K$ brings that factor, so the first term of $g-1=K1+K^21+\dots$ dominates. With $\iint(-\ln|y-t|)\,dy\,dt=\delta^2(\tfrac32-\ln\delta)$,

$$G=\frac{1}{\sqrt\pi}\left[-\ln\delta+\tfrac32(1-\gamma_E)\right]+o(1).$$

### The thick-gap end

On an infinite line, $K$ maps $y^2$ to $y^2+1$. So $g=C-y^2$ solves the equation away from the walls.

At distance $x$ from the left wall this parabola reads $(C-\delta^2/4)+\delta x-x^2$. The full solution there is $g=\delta\,g_1(x)+g_2(x)$, built from two half-space solutions:

- $(I-K)g_1=0$, with $g_1\to x+s$ far from the wall. This defines $s$.
- $(I-K)g_2=1$, with $g_2\to b-x^2$.

Integrating the parabola and both wall layers gives, with constants $C_1$ and $C_0$,

$$\int g\,dy=\frac{\delta^3}{6}+s\delta^2+C_1\delta+C_0 .$$

**Predict.** $C_1$ seems to require the full shape of the wall layer. Could widening the gap slightly reveal it instead?

It can. Shift the coordinate to $0<t<\delta$ and differentiate the integral equation with respect to $\delta$. With $g_w=g(\delta)$ the wall value,

$$\frac{\partial g}{\partial\delta}=g_w R(t),\qquad (I-K)R=k(t-\delta).$$

Because $K$ is symmetric, $\int R\,dt=\int g(t)\,k(t-\delta)\,dt=g_w-1$. Hence

$$\frac{d}{d\delta}\int g\,dt=g_w+g_w(g_w-1)=g_w^2 .$$

The wall value is linear in $\delta$, namely $g_w=\delta g_1(0)+g_2(0)$. Comparing powers in

$$\frac{\delta^2}{2}+2s\delta+C_1=\left[\delta g_1(0)+g_2(0)\right]^2$$

gives $g_1(0)=1/\sqrt2$, then $g_2(0)=\sqrt2\,s$, then $C_1=2s^2$. Subtracting $\int1\,dy=\delta$ and dividing by $\delta^2$,

$$G=\frac{\delta}{6}+s+\frac{2s^2-1}{\delta}+O(\delta^{-2}).$$

The edge identity also shows that $\int g$ is differentiable in $\delta$. So $G$ is continuous, and the minimum exists.

### Locating a minimum

Write $(f,h)=\int fh\,dy$. The operator $I-K$ is symmetric and positive, so every trial function $h$ satisfies

$$2(1,h)-(h,(I-K)h)\le(1,g).$$

**Predict.** Which simple trial function suits both a flat and a parabolic profile?

Take $h=\alpha+\beta y^2$. Let $\langle f\rangle=\pi^{-1/2}\int_0^\infty f e^{-c^2}dc$, $B=\delta^2/4+\delta c+2c^2$, and $m_2=2c\,(B-2\delta c-Be^{-\delta/c})$. The matrix elements of $I-K$ between $1$ and $y^2$ are

$$A_{11}=\langle2c(1-e^{-\delta/c})\rangle,\quad A_{12}=\langle m_2\rangle,\quad A_{22}=\langle m_2B\rangle-\frac{\delta^3}{12}.$$

The best coefficients solve $A(\alpha,\beta)^{T}=(\delta,\delta^3/12)^{T}$, which gives the lower bound

$$G\ge G_-=\frac1{\delta^2}\left(\alpha\delta+\beta\frac{\delta^3}{12}\right)-\frac1\delta .$$

An upper bound follows from the residual $r=1-(I-K)h$. With $E=e^{-(\delta/2+y)/c}+e^{-(\delta/2-y)/c}$,

$$r(y)=1+\beta-\langle(\alpha+\beta B)E\rangle .$$

The row integral of $k$ is $1-\langle E\rangle$. Since $\langle E\rangle$ is even and convex in $y$, its smallest value $e_0=2\langle e^{-\delta/(2c)}\rangle$ lies at the midplane. Thus $(I-K)^{-1}$ has norm at most $1/e_0$, and

$$G\le G_-+\frac{1}{\delta^2e_0}\int r^2dy .$$

| $\delta$ | lower bound | upper bound |
|---|---|---|
| $1/2$ | 1.602 | not needed |
| $1$ | 1.538 | 1.539 |
| $2$ | 1.594 | not needed |

The upper bound at $\delta=1$ lies below both outer lower bounds. So $G$ has a local minimum between $\delta=1/2$ and $\delta=2$.

The same trial function bounds $s$. For $\delta\to\infty$ the exponentials vanish, leaving

$$A_{11}=\frac1{\sqrt\pi},\quad A_{12}=\frac{\delta^2}{4\sqrt\pi}-\frac\delta2+\frac2{\sqrt\pi},\quad A_{22}=\frac{\delta^4}{16\sqrt\pi}-\frac{\delta^3}{12}+\frac8{\sqrt\pi}.$$

Then $G_--\delta/6$ tends to $\sqrt\pi/4+1/\sqrt\pi$, so $s\ge$ 1.007.

## Route 2: follow one molecule back to the wall

Set the integral equation aside and ask how a molecule acquired its streamwise velocity.

### Flow as a waiting time

To first order, the pressure gradient acts like the acceleration $a$. Trace a molecule found at $y$ backward in time. Between collisions it gained $a$ times the elapsed time. At each collision its mean streamwise velocity was the local $u$, which has the same kind of history. The chain ends at a wall, where the mean tangential velocity is zero.

**Predict.** What does $u(y)$ equal when the chain is summed?

It equals $a$ times the mean time since the last wall contact. Collisions occur at rate $1/\tau$, so that mean time is $\tau\,\mathbb E[J]$, where $J$ counts the collisions inside the gap on the way back. Therefore

$$u=a\tau\,\mathbb E_y[J],\qquad G=\frac1{\delta^2}\int_{-\delta/2}^{\delta/2}\mathbb E_y[J]\,dy .$$

The normal motion is a random walk with independent symmetric steps $X=c\,\theta$. Here $c$ has the density $e^{-c^2}/\sqrt\pi$, and $\theta$ is exponential with mean 1. The walk leaves the gap at step $N=J+1$.

### The thin-gap end

For a uniformly distributed start, the chance that the first flight ends in a collision inside the gap is

$$P_1=\frac{2}{\sqrt\pi}\int_0^\infty e^{-c^2}\left[1-\frac c\delta\left(1-e^{-\delta/c}\right)\right]dc .$$

**Predict.** Which molecules dominate when $\delta$ is small?

Speeds $c<\delta$ contribute $O(\delta)$, because the bracket is below 1. For $c>\delta$ the bracket is $\delta/(2c)+O(\delta^2/c^2)$. Its first part contributes $(\delta/\sqrt\pi)[\ln(1/\delta)+O(1)]$, and its remainder $O(\delta)$. The logarithm thus comes from the speeds between $\delta$ and 1.

Every further collision costs another factor $O(\delta\ln(1/\delta))$, so the mean of $J$ is $P_1$ to leading order. Then $G\simeq P_1/\delta\simeq-\ln\delta/\sqrt\pi$.

### The thick-gap end

The steps have mean zero and variance $\mathbb E[c^2]\,\mathbb E[\theta^2]=\tfrac12\cdot2=1$. Let the walk land a distance $Z$ beyond whichever wall it crosses. Wald's two identities hold because the gap is bounded and $N$ has a finite mean. They give

$$\mathbb E_y[N]=\frac{\delta^2}{4}+\delta\,\mathbb E_y[Z]+\mathbb E_y[Z^2]-y^2 .$$

**Predict.** Which unknown is left?

The overshoot $Z$ is left. Consider one wall at distance $x$ from the start. The walk approaches it through successive records, whose increments are independent and identically distributed. Let $\ell_1,\ell_2,\ell_3$ be the first three moments of one increment. Renewal theory gives, far from the wall,

$$\mathbb E[Z]\to s=\frac{\ell_2}{2\ell_1},\qquad \mathbb E[Z^2]\to\frac{\ell_3}{3\ell_1}.$$

Starts close to the wall need a correction. If $U(x)$ is the mean number of records needed to pass $x$, then $\mathbb E[Z]=\ell_1U(x)-x$. With $L(\lambda)$ the Laplace transform of the increment's law, the Laplace transform of $\mathbb E[Z]$ is

$$\frac{\ell_1}{\lambda(1-L(\lambda))}-\frac1{\lambda^2}=\frac s\lambda+\left(s^2-\frac{\ell_3}{6\ell_1}\right)+O(\lambda).$$

The constant term is $\int_0^\infty(\mathbb E[Z]-s)\,dx$. With two distant walls,

$$\int\mathbb E_y[N]\,dy=\frac{\delta^3}{6}+\delta\left[s\delta+2s^2-\frac{\ell_3}{3\ell_1}\right]+\frac{\ell_3}{3\ell_1}\delta+O(1).$$

The third moments cancel. Since $J=N-1$,

$$G=\frac\delta6+s+\frac{2s^2-1}{\delta}+O(\delta^{-2}).$$

Because the step law has an integrable density, the mean of $N$ varies continuously with $\delta$. Both ends of $G$ rise without bound, and the minimum follows again.

### The number $s$

Let $\varphi(t)$ be the characteristic function of a step and $\chi(t)$ that of a record increment. For a symmetric continuous step law, the Wiener–Hopf factorization reads $1-\varphi(t)=|1-\chi(t)|^2$ for real $t$. Its lowest order gives $\ell_1^2=\tfrac12$. The function

$$F(t)=\ln\frac{1-\chi(t)}{-i\ell_1t}$$

is analytic in the upper half plane and starts as $ist$.

**Predict.** Which contour integral isolates $s$?

Integrate $F/t^2$ along the real axis, pass above the pole at $t=0$, and close the contour in the upper half plane. The small semicircle contributes $\pi s$, so the principal value along the axis is $-\pi s$. Its real part contains $\tfrac12\ln[2(1-\varphi)/t^2]$. With

$$\varphi(t)=\frac{\sqrt\pi}{t}\,e^{1/t^2}\operatorname{erfc}(1/t)$$

and $v=1/t$,

$$s=-\frac1\pi\int_0^\infty\ln\left[2v^2\left(1-\sqrt\pi\,v\,e^{v^2}\operatorname{erfc}v\right)\right]dv=1.0162.$$

This respects the bound found in Route 1. At $\delta=10$ the three-term formula gives 2.789, and the lower bound $G_-$ gives 2.764.

## Put it into a gap

Take a model gas with molecular mass 28 amu at 300 K and an assumed viscosity of 2.00 × 10⁻⁵ Pa s, in a gap of 10 µm. Then $v_0$ = 422 m/s.

**Predict.** At fixed gap, temperature and pressure gradient, does doubling the pressure always raise the mass flow?

The pressure for a given $\delta$ is $p=\delta\mu v_0/H$:

- $\delta=1/2$: 422 Pa
- $\delta=1$: 844 Pa
- $\delta=2$: 1690 Pa

At fixed gradient, $\dot m'$ is proportional to $G$. Doubling the pressure from the first value to the second therefore lowers the model's mass flow, by at least 3.9 percent. Doubling it again raises the flow.

## What each route assumes

**Both routes** assume:

- the BGK model with one collision rate and $\mu=p\tau$;
- diffuse re-emission at two parallel walls;
- uniform temperature and a pressure gradient weak enough for first-order theory;
- for $\delta\to\infty$, walls that act independently through the orders kept.

**Route 1** also assumes that the half-space solutions $g_1$ and $g_2$ exist with the stated far behaviour. It uses the symmetry and positivity of $I-K$. It yields the coefficient $2s^2-1$, a lower bound on $s$ and the bracket for a local minimum.

**Route 2** also assumes that a backward path in equilibrium has the same law as a forward path. It uses Wald's identities, renewal theory with finite third moments, and the Wiener–Hopf factorization. It yields the same coefficient and the value of $s$, without solving for the velocity profile.